# Pair-energy model of ligand exchange in tetrahedral M(NR2)4-nXn precursors: test program

```python
"""Ligand exchange MA4 + MX4 <=> 2 MA2X2 on a tetrahedral centre.
Result under test: K = 36 exp(-8 w/kT), w = (kT/8) ln(36/K).
A = amide NR2, X = second ligand, n = number of X ligands on M,
w = excess energy of one unlike ligand pair, k = Boltzmann constant.
Energies are in eV, lengths in angstrom, temperatures in K.
Example: rough model of monomeric cerium(IV) amide/alkoxide precursors.
"""
from itertools import combinations, permutations, product
from math import comb
import numpy as np
from scipy import constants as const
from scipy.optimize import fsolve, minimize

k_ev = const.k / const.e
temperature = 298.15
kT = k_ev * temperature
site_pairs = list(combinations(range(4), 2))
n_values = np.arange(5)


def arrangement_energy(labels, bonds, pairs):
    """Sum bond and pair energies; label 0 is A and label 1 is X."""
    energy = sum(bonds[s] for s in labels)
    return energy + sum(pairs[labels[i] + labels[j]] for i, j in site_pairs)


# Explicit site sums, with nonzero like-pair and bond energies.
for bonds, pairs, temp in [((-0.30, -0.22), (0.03, 0.005, 0.01), 298.15),
                           ((-0.10, -0.25), (0.01, 0.032, 0.02), 400.0)]:
    sums = np.zeros(5)
    for labels in product((0, 1), repeat=4):
        energy = arrangement_energy(labels, bonds, pairs)
        sums[sum(labels)] += np.exp(-energy / (k_ev * temp))
    pair_excess = pairs[1] - (pairs[0] + pairs[2]) / 2
    direct_K = sums[2]**2 / (sums[0] * sums[4])
    assert np.isclose(direct_K, 36*np.exp(-8*pair_excess/(k_ev*temp)),
                      rtol=1e-10)
    direct_mixed = sums[2]**2 / (sums[1] * sums[3])
    assert np.isclose(direct_mixed,
                      9/4*np.exp(-2*pair_excess/(k_ev*temp)), rtol=1e-10)

# Recover w from the chosen equilibrium constant.
K_input = 900.0
w = kT / 8 * np.log(36 / K_input)
weights = np.array([comb(4, n)*np.exp(-n*(4-n)*w/kT) for n in n_values])
fractions = weights / weights.sum()

# Count six X ligands over twelve sites on three centres.
numerator = denominator = 0.0
for occupied in combinations(range(12), 6):
    labels = np.zeros(12, dtype=int)
    labels[list(occupied)] = 1
    centres = labels.reshape(3, 4)
    unlike = sum(int(c[i] != c[j]) for c in centres for i, j in site_pairs)
    counts = np.bincount(centres.sum(axis=1), minlength=5)
    boltzmann = np.exp(-unlike * w / kT)
    numerator += boltzmann * counts[2] * (counts[2] - 1)
    denominator += boltzmann * counts[0] * counts[4]
K_counted = numerator / denominator
assert np.isclose(K_counted, K_input, rtol=1e-10)

# Minimize the ideal-mixture free energy at equal ligand amounts.
multiplicity = np.array([1, 4, 6, 4, 1], dtype=float)
unlike_counts = np.array([0, 3, 4, 3, 0])


def mixture_free_energy(x):
    return np.sum(x*(np.log(x/multiplicity) + unlike_counts*w/kT))


def free_energy_gradient(x):
    return np.log(x/multiplicity) + 1 + unlike_counts*w/kT


minimum = minimize(
    mixture_free_energy, multiplicity/16, jac=free_energy_gradient,
    method="SLSQP", bounds=[(1e-6, 1)]*5,
    constraints=[{"type": "eq", "fun": lambda x: x.sum()-1},
                 {"type": "eq", "fun": lambda x: n_values @ x-2}],
    options={"ftol": 1e-14, "maxiter": 500})
assert np.allclose(minimum.x, fractions, atol=1e-4)

# Ignoring the 3:1 species assigns all remaining metal to homoleptics.
K_naive = (fractions[2] / ((1-fractions[2])/2))**2
w_naive = kT / 8 * np.log(36/K_naive)
assert w < 0 < w_naive

# Compare errors of the two routes for independent integration errors.
integral_error = 0.002
relative = integral_error / fractions
error_homo = kT/8*np.sqrt(4*relative[2]**2+relative[0]**2+relative[4]**2)
error_mixed = kT/2*np.sqrt(4*relative[2]**2+relative[1]**2+relative[3]**2)
rng = np.random.default_rng(17)
samples = fractions + integral_error*rng.standard_normal((200000, 5))
samples = samples[np.all(samples > 0, axis=1)]
w_homo_samples = kT/8*np.log(36*samples[:, 0]*samples[:, 4]
                             / samples[:, 2]**2)
w_mixed_samples = kT/2*np.log(9*samples[:, 1]*samples[:, 3]
                              / (4*samples[:, 2]**2))
# The tolerance allows for curvature of the logarithm at finite noise.
assert np.isclose(w_homo_samples.std(), error_homo, rtol=0.05)
assert np.isclose(w_mixed_samples.std(), error_mixed, rtol=0.05)
assert error_mixed < error_homo

# Tetrahedral point-ligand model for rotations and vibrations.
bond_length = 2.2
mass_Ce, mass_A, mass_X = 140.0, 100.0, 75.0
stretch_spring, contact_spring = 12.0, 1.0
directions = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1],
                       [-1, -1, 1]]) / np.sqrt(3)
positions = np.vstack([np.zeros(3), bond_length*directions])


def rotation_number(labels):
    """Count proper tetrahedral rotations that preserve ligand labels."""
    count = 0
    for perm in permutations(range(4)):
        inversions = sum(perm[i] > perm[j] for i, j in site_pairs)
        if inversions % 2 == 0:
            count += all(labels[perm[i]] == labels[i] for i in range(4))
    return count


def molecular_log_q(n, unlike_spring):
    """Return classical log q, quantum-vibration log q and sum of x^2."""
    labels = [1]*n + [0]*(4-n)
    masses = np.array([mass_Ce]+[mass_X if s else mass_A for s in labels])
    hessian = np.zeros((15, 15))
    for i, j in combinations(range(5), 2):
        if i == 0:
            spring = stretch_spring
        elif labels[i-1] != labels[j-1]:
            spring = unlike_spring
        else:
            spring = contact_spring
        unit = positions[i] - positions[j]
        unit = unit / np.linalg.norm(unit)
        block = spring * np.outer(unit, unit)
        a, b = slice(3*i, 3*i+3), slice(3*j, 3*j+3)
        hessian[a, a] += block
        hessian[b, b] += block
        hessian[a, b] -= block
        hessian[b, a] -= block
    root_mass = np.sqrt(np.repeat(masses, 3))
    eigenvalues = np.linalg.eigvalsh(hessian/np.outer(root_mass, root_mass))
    assert np.max(np.abs(eigenvalues[:6])) < 1e-10
    assert eigenvalues[6] > 1e-4
    omega = np.sqrt(eigenvalues[6:]*const.e/(1e-20*const.atomic_mass))
    x = const.hbar*omega/(const.k*temperature)
    centred = positions - masses @ positions/masses.sum()
    inertia = sum(m*(np.dot(r, r)*np.eye(3)-np.outer(r, r))
                  for m, r in zip(masses, centred))
    rigid = (1.5*np.log(masses.sum()) + 0.5*np.linalg.slogdet(inertia)[1]
             - np.log(rotation_number(labels)))
    return np.array([rigid-np.log(x).sum(),
                     rigid-np.log(2*np.sinh(x/2)).sum(), np.sum(x**2)])


common = np.array([molecular_log_q(n, contact_spring) for n in n_values])
reaction = 2*common[2] - common[0] - common[4]
K_classical = np.exp(reaction[0])
assert np.isclose(K_classical, 36, rtol=1e-8)
assert abs(reaction[2]) < 1e-9
quantum_percent = 100*(np.exp(reaction[1]-reaction[0])-1)
assert abs(quantum_percent) < 1

# Softer unlike contacts add an entropic part to w.
unlike_spring = 0.9
soft = np.array([molecular_log_q(n, unlike_spring)[0] for n in n_values])
soft_excess_1 = soft[1]-(3*soft[0]+soft[4])/4-np.log(4)
soft_excess_2 = soft[2]-(soft[0]+soft[4])/2-np.log(6)
soft_factor = np.exp(2*soft_excess_2)
w_soft = -kT*soft_excess_2/4
assert soft_factor > 1
assert abs(soft_excess_1/soft_excess_2-0.75) < 0.02

# A central point dipole in a dielectric cavity adds a term of pair form.
dipole_difference, cavity_radius, permittivity = 0.3, 5.0, 2.3
coulomb = const.e/(4*np.pi*const.epsilon_0)*1e10
solvation = []
for n in n_values:
    dipole = dipole_difference*np.linalg.norm(directions[:n].sum(axis=0))
    # Unknowns: reaction field and outside dipole coefficient.
    matrix = np.array([[cavity_radius**3, 1.0],
                       [cavity_radius**3, -2*permittivity]])
    field, outside = np.linalg.solve(matrix, [dipole, -2*dipole])
    solvation.append(-0.5*coulomb*dipole*field)
solvation = np.array(solvation)
w_solvent = (-coulomb*(permittivity-1)/(2*permittivity+1)
             * dipole_difference**2/(3*cavity_radius**3))
assert np.allclose(solvation, n_values*(4-n_values)*w_solvent, atol=1e-12)
w_gas = w - w_solvent
K_gas = 36*np.exp(-8*w_gas/kT)

# Change only the temperature, holding w fixed.
delivery_temperature = 400.0
K_delivery = 36*np.exp(-8*w/(k_ev*delivery_temperature))

# Dimerization of MX4 changes K if all cerium in MX4 is counted together.
dimer_constant = 300.0


def dimer_case(total):
    """Return apparent K and fraction of MX4 cerium held in dimers."""
    def concentrations(logs):
        monomers = np.exp(logs[0]+n_values*logs[1])*weights
        return monomers, dimer_constant*monomers[4]**2

    def balances(logs):
        monomers, dimer = concentrations(logs)
        return [(monomers.sum()+2*dimer)/total-1,
                (n_values @ monomers+8*dimer)/(2*total)-1]

    solution = fsolve(balances, [np.log(total/weights.sum()), 0], xtol=1e-12)
    assert np.max(np.abs(balances(solution))) < 1e-8
    monomers, dimer = concentrations(solution)
    counted_MX4 = monomers[4]+2*dimer
    return monomers[2]**2/(monomers[0]*counted_MX4), 2*dimer/counted_MX4


total_cerium, diluted_cerium = 0.1, 0.01
K_dimer, dimer_fraction = dimer_case(total_cerium)
K_diluted, diluted_fraction = dimer_case(diluted_cerium)
w_dimer = kT/8*np.log(36/K_dimer)
assert np.isclose(w_dimer-w, -kT/8*np.log(1-dimer_fraction), atol=1e-10)
assert K_dimer < K_diluted < K_input

print(f"Measurement temperature: {temperature:.2f} K")
print(f"Thermal energy kT: {kT:.6f} eV")
print(f"Chosen equilibrium constant K: {K_input:.1f} (no unit)")
print(f"ln(36/K): {np.log(36/K_input):.5f} (no unit)")
print(f"Recovered pair energy w: {w:.6f} eV")
print(f"Recovered w, converted: {w*const.e*const.N_A/1000:.4f} kJ/mol")
print(f"Reaction energy 8w: {8*w:.6f} eV")
print(f"K from three-centre counting: {K_counted:.6f} (no unit)")
for n in n_values:
    print(f"Metal fraction with {n} X ligands: {fractions[n]:.5f} (no unit)")
K_mixed = fractions[2]**2/(fractions[1]*fractions[3])
print(f"Mixed-species constant K': {K_mixed:.5f} (no unit)")
print(f"K when 3:1 species are ignored: {K_naive:.4f} (no unit)")
print(f"False w when 3:1 species are ignored: {w_naive:.6f} eV")
print(f"Assumed error of each fraction: {integral_error:.4f} (no unit)")
print(f"Error of w from K: {error_homo:.6f} eV")
print(f"Error of w from K': {error_mixed:.6f} eV")
print(f"Rough metal-ligand distance: {bond_length:.1f} angstrom")
print(f"Rough masses Ce, A, X: {mass_Ce:.0f}, {mass_A:.0f}, {mass_X:.0f} u")
print(f"Metal-ligand spring: {stretch_spring:.1f} eV/angstrom^2")
print(f"Like-contact spring: {contact_spring:.1f} eV/angstrom^2")
print(f"Classical K for common springs: {K_classical:.8f} (no unit)")
print(f"Quantum vibration change in K: {quantum_percent:.5f} percent")
print(f"Softer unlike spring: {unlike_spring:.1f} eV/angstrom^2")
print(f"Classical K factor from softer contacts: {soft_factor:.4f} (no unit)")
print(f"Classical shift in w from softer contacts: {w_soft:.6f} eV")
print(f"Rough bond-dipole difference: {dipole_difference:.1f} e angstrom")
print(f"Rough cavity radius: {cavity_radius:.1f} angstrom")
print(f"Rough solvent permittivity: {permittivity:.1f} (no unit)")
print(f"Solvent part of w: {w_solvent:.6f} eV")
print(f"w after solvent removal: {w_gas:.6f} eV")
print(f"K after solvent removal at 298.15 K: {K_gas:.2f} (no unit)")
print(f"Delivery temperature: {delivery_temperature:.1f} K")
print(f"K at delivery with original w fixed: {K_delivery:.2f} (no unit)")
print(f"Assumed dimer constant: {dimer_constant:.1f} L/mol")
print(f"Total cerium concentration: {total_cerium:.3f} mol/L")
print(f"MX4 cerium held in dimers: {dimer_fraction:.4f} (no unit)")
print(f"Apparent K with dimers: {K_dimer:.2f} (no unit)")
print(f"Apparent w with dimers: {w_dimer:.6f} eV")
print(f"Diluted cerium concentration: {diluted_cerium:.3f} mol/L")
print(f"Diluted MX4 dimer fraction: {diluted_fraction:.4f} (no unit)")
print(f"Apparent K after dilution: {K_diluted:.2f} (no unit)")
print("done: every assertion held")
```

Printed output:

```
Measurement temperature: 298.15 K
Thermal energy kT: 0.025693 eV
Chosen equilibrium constant K: 900.0 (no unit)
ln(36/K): -3.21888 (no unit)
Recovered pair energy w: -0.010338 eV
Recovered w, converted: -0.9974 kJ/mol
Reaction energy 8w: -0.082701 eV
K from three-centre counting: 900.000000 (no unit)
Metal fraction with 0 X ligands: 0.01702 (no unit)
Metal fraction with 1 X ligands: 0.22766 (no unit)
Metal fraction with 2 X ligands: 0.51064 (no unit)
Metal fraction with 3 X ligands: 0.22766 (no unit)
Metal fraction with 4 X ligands: 0.01702 (no unit)
Mixed-species constant K': 5.03115 (no unit)
K when 3:1 species are ignored: 4.3555 (no unit)
False w when 3:1 species are ignored: 0.006783 eV
Assumed error of each fraction: 0.0020 (no unit)
Error of w from K: 0.000534 eV
Error of w from K': 0.000189 eV
Rough metal-ligand distance: 2.2 angstrom
Rough masses Ce, A, X: 140, 100, 75 u
Metal-ligand spring: 12.0 eV/angstrom^2
Like-contact spring: 1.0 eV/angstrom^2
Classical K for common springs: 36.00000000 (no unit)
Quantum vibration change in K: -0.00012 percent
Softer unlike spring: 0.9 eV/angstrom^2
Classical K factor from softer contacts: 1.4439 (no unit)
Classical shift in w from softer contacts: -0.001180 eV
Rough bond-dipole difference: 0.3 e angstrom
Rough cavity radius: 5.0 angstrom
Rough solvent permittivity: 2.3 (no unit)
Solvent part of w: -0.000802 eV
w after solvent removal: -0.009535 eV
K after solvent removal at 298.15 K: 701.06 (no unit)
Delivery temperature: 400.0 K
K at delivery with original w fixed: 396.54 (no unit)
Assumed dimer constant: 300.0 L/mol
Total cerium concentration: 0.100 mol/L
MX4 cerium held in dimers: 0.4777 (no unit)
Apparent K with dimers: 470.07 (no unit)
Apparent w with dimers: -0.008252 eV
Diluted cerium concentration: 0.010 mol/L
Diluted MX4 dimer fraction: 0.0916 (no unit)
Apparent K after dilution: 817.59 (no unit)
done: every assertion held
```
